# Vacuum-boundary dipole energy of ionic cells and the ion-wrapping jump: verification in Python

```python
"""
Result under test: a neutral cell of point charges, copied into a large sphere
in vacuum, has the energy per cell
    E_vac = E_tin + (2 pi/3) KE |M|^2 / V,     M = sum_i q_i r_i,
E_tin: Ewald energy with conducting surroundings, V: cell volume,
KE = e^2/(4 pi eps0) in eV nm, q in units of e, r in nm.
Moving one ion by a lattice vector leaves E_tin alone but makes E_vac jump.
Independent road: explicit sums over cells, in spherical order, and the
complete energy of finite spheres of cells.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import minimize_scalar
from scipy.signal import fftconvolve
from scipy.special import erfc

KE = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9      # eV nm
REACH = 40                                        # cell indices -REACH..REACH


def dipole(q, pos):
    return q @ pos


def dipole_energy(q, pos, cell):
    assert abs(q.sum()) < 1e-12, "the cell must be neutral"
    m = dipole(q, pos)
    return 2 * np.pi / 3 * KE * (m @ m) / abs(np.linalg.det(cell))


def ewald_tinfoil(q, pos, cell, alpha_scale=1.0):
    """Ewald energy in eV without the k = 0 term."""
    volume = abs(np.linalg.det(cell))
    alpha = alpha_scale * np.sqrt(np.pi) / volume ** (1 / 3)
    g = np.arange(-7, 8)
    idx = np.array(np.meshgrid(g, g, g, indexing="ij")).reshape(3, -1).T
    shifts = idx @ cell
    real = 0.0
    for i in range(len(q)):
        for j in range(len(q)):
            r = np.linalg.norm(shifts + pos[i] - pos[j], axis=1)
            if i == j:
                r = r[r > 1e-9]
            real += 0.5 * q[i] * q[j] * np.sum(erfc(alpha * r) / r)
    k = idx[np.any(idx != 0, axis=1)] @ (2 * np.pi * np.linalg.inv(cell).T)
    k2 = np.sum(k * k, axis=1)
    structure = np.exp(1j * k @ pos.T) @ q
    recip = 2 * np.pi / volume * np.sum(
        np.exp(-k2 / (4 * alpha ** 2)) / k2 * np.abs(structure) ** 2)
    return KE * (real + recip - alpha / np.sqrt(np.pi) * np.sum(q * q))


def cell_vectors(cell):
    g = np.arange(-REACH, REACH + 1)
    i, j, k = np.meshgrid(g, g, g, indexing="ij")
    return [i * cell[0, c] + j * cell[1, c] + k * cell[2, c] for c in range(3)]


def couplings(q, pos, cell):
    """Coulomb sum between the home cell and each other cell, in 1/nm.
    Pairs i<j are doubled: valid for weights that are even in the cell index."""
    tx, ty, tz = cell_vectors(cell)
    norm = np.sqrt(tx ** 2 + ty ** 2 + tz ** 2)
    centre = (REACH,) * 3
    norm[centre] = np.inf                         # no self-interaction
    total = np.sum(q * q) / norm
    for i in range(len(q)):
        for j in range(i + 1, len(q)):
            d = pos[i] - pos[j]
            total += 2 * q[i] * q[j] / np.sqrt(
                (tx + d[0]) ** 2 + (ty + d[1]) ** 2 + (tz + d[2]) ** 2)
    return total


def spherical_limit(q, pos, cell):
    """Direct sum with weight exp(-n^2/R^2), extrapolated to infinite R."""
    phi = couplings(q, pos, cell)
    tx, ty, tz = cell_vectors(cell)
    n2 = (tx ** 2 + ty ** 2 + tz ** 2) / abs(np.linalg.det(cell)) ** (2 / 3)
    radii = np.array([4.5, 5.5, 6.5, 7.25, 8.0])
    sums = [0.5 * KE * np.sum(np.exp(-n2 / R ** 2) * phi) for R in radii]
    return np.polyfit(50 / radii ** 2, sums, len(radii) - 1)[-1]


def unwrap(wrapped_frac):
    """Continuous fractional path from wrapped frames (steps below 1/2)."""
    step = np.diff(wrapped_frac, axis=0)
    step -= np.round(step)
    return np.vstack([wrapped_frac[:1], wrapped_frac[0] + np.cumsum(step, axis=0)])


# ---------------------------------------------------------------- the model
a = 0.43                                          # nm, rough value for Cu2O
cell = a * np.eye(3)
volume = a ** 3
q = np.array([1, 1, 1, 1, -2, -2], float)         # four Cu, two O
frac = np.array([[.25, .25, .25], [-.25, .75, .25], [.75, .25, -.25],
                 [.25, -.25, .75], [0, 0, 0], [.5, .5, .5]])
gap_to_face = 0.01                                # nm
rest = frac @ cell
rest[:, 0] += a - gap_to_face - rest[0, 0]        # rigid shift of all ions
textbook = (frac % 1.0) @ cell


def displaced(u, wrap=False):
    pos = rest.copy()
    pos[0, 0] += u
    if wrap:
        pos[0, 0] -= a * np.floor(pos[0, 0] / a)
    return pos


def vacuum_energy(pos, charges=q):
    return ewald_tinfoil(charges, pos, cell) + dipole_energy(charges, pos, cell)


# ------------------------------------- direct sums against Ewald plus dipole
face = displaced(gap_to_face)                     # ion exactly on the face
face_wrapped = face.copy()
face_wrapped[0, 0] -= a
group_moved = face.copy()
group_moved[[0, 1, 4], 0] -= a                    # neutral group Cu, Cu, O
direct = {}
for name, pos in [("unwrapped", face), ("wrapped", face_wrapped),
                  ("textbook", textbook), ("group", group_moved)]:
    direct[name] = spherical_limit(q, pos, cell)
    assert abs(direct[name] - vacuum_energy(pos)) < 1e-3, name
assert abs(direct["group"] - direct["unwrapped"]) < 1e-3

skew = np.array([[.50, 0, 0], [.10, .45, 0], [.05, -.08, .55]])
q_skew = np.array([1.0, 2.0, -1.0, -2.0])
pos_skew = np.array([[.1, .2, .3], [.7, .6, 1.1], [.4, .9, .7], [.2, .5, -.1]]) @ skew
skew_direct = spherical_limit(q_skew, pos_skew, skew)
skew_formula = (ewald_tinfoil(q_skew, pos_skew, skew)
                + dipole_energy(q_skew, pos_skew, skew))
assert dipole_energy(q_skew, pos_skew, skew) > 0.1
assert abs(skew_direct - skew_formula) < 1e-3

# Ewald energy: free of the splitting parameter and of the choice of image
tin_face = ewald_tinfoil(q, face, cell)
assert abs(tin_face - ewald_tinfoil(q, face, cell, 1.2)) < 1e-8
assert abs(tin_face - ewald_tinfoil(q, face_wrapped, cell)) < 1e-8

# jump formula against the difference of direct sums
M_face = dipole(q, face)
L = np.array([-a, 0, 0])
jump = 2 * np.pi * KE / (3 * volume) * (2 * q[0] * M_face @ L + q[0] ** 2 * L @ L)
jump_direct = direct["wrapped"] - direct["unwrapped"]
assert abs(jump - jump_direct) < 2e-3

# ------------------------------- complete finite spheres of cells in vacuum
g = np.arange(-REACH // 2, REACH // 2 + 1)
n_norm = np.sqrt(g[:, None, None] ** 2 + g[None, :, None] ** 2 + g[None, None, :] ** 2)
phi_u = couplings(q, face, cell)
phi_w = couplings(q, face_wrapped, cell)
inv_size, sphere_u, sphere_w = [], [], []
for R in np.arange(10, 20.1, 0.5):
    ball = (n_norm <= R).astype(float)
    pair_count = np.round(fftconvolve(ball, ball))  # cell pairs per separation
    count = ball.sum()
    inv_size.append(count ** (-1 / 3))
    sphere_u.append(0.5 * KE * np.sum(pair_count * phi_u) / count)
    sphere_w.append(0.5 * KE * np.sum(pair_count * phi_w) / count)
limit_u = np.polyfit(inv_size, sphere_u, 1)[-1]
limit_w = np.polyfit(inv_size, sphere_w, 1)[-1]
# 5 % of the jump: roughness of the stepped surface and higher powers of 1/R
assert abs(limit_u - vacuum_energy(face)) < 0.05 * jump
assert abs(limit_w - vacuum_energy(face_wrapped)) < 0.05 * jump

# ------------------------------------------------------------ dipole force
h = 0.004
plus, minus = face_wrapped.copy(), face_wrapped.copy()
plus[0, 0] += h
minus[0, 0] -= h
force_direct = -(spherical_limit(q, plus, cell) - spherical_limit(q, minus, cell)) / (2 * h)
force_tin = -(ewald_tinfoil(q, plus, cell) - ewald_tinfoil(q, minus, cell)) / (2 * h)


def dipole_force_x(pos):
    return -4 * np.pi / 3 * KE * q[0] * dipole(q, pos)[0] / volume


assert abs(force_direct - force_tin - dipole_force_x(face_wrapped)) < 0.05
force_jump = dipole_force_x(face_wrapped) - dipole_force_x(face)

# -------------------------------------------------------------- unwrapping
rng = np.random.default_rng(4)
true_path = np.vstack([[[.3, .6, .9]], rng.uniform(-.35, .45, (200, 3))]).cumsum(axis=0)
assert np.abs(true_path[-1] - true_path[0]).max() > 1     # it does wind
assert np.allclose(unwrap(true_path % 1.0), true_path)
long_steps = np.array([[.1, .1, .1], [.7, .1, .1]])       # one step of 0.6
assert not np.allclose(unwrap(long_steps % 1.0), long_steps)

start = face[0] / a - np.array([0.5 * gap_to_face / a, 0, 0])
lap = start + np.outer(np.arange(9) / 8, [1, 0, 0])       # one full cell
lap_unwrapped = unwrap(lap % 1.0)
travel = (lap_unwrapped[-1] - lap_unwrapped[0]) * a
after_lap = rest.copy()
after_lap[0] += travel
E_lap = dipole_energy(q, after_lap, cell)
assert abs(ewald_tinfoil(q, after_lap, cell) - ewald_tinfoil(q, rest, cell)) < 1e-8
assert dipole_energy(q, rest, cell) < 1e-12 and E_lap > 1

# --------------------------------------------------------- neglected effects
eps_inf, band_gap, breakdown = 6.5, 2.0, 1.0      # rough: -, eV, MV/cm
chi = eps_inf - 1
# energy density of a sphere, frozen polarization 1, induced part p, eps0 = 1
best = minimize_scalar(lambda p: (1 + p) ** 2 / 6 + p ** 2 / (2 * chi))
screening = 3 / (eps_inf + 2)
assert abs(best.fun * 6 - screening) < 1e-6       # energy ratio
assert abs(1 + best.x - screening) < 1e-5         # field ratio
M_wrapped = dipole(q, face_wrapped)
polarization = abs(M_wrapped[0]) / volume * sc.e * 1e18 * 100     # uC/cm2
field = 4 * np.pi / 3 * KE * abs(M_wrapped[0]) / volume           # V/nm
field_screened = field * screening
drop_length = band_gap / field_screened
assert drop_length < a and field_screened * 10 > breakdown
half_q = q / 2
jump_half = vacuum_energy(face_wrapped, half_q) - vacuum_energy(face, half_q)
thermal = sc.k * 300 / sc.e

# ------------------------------------------------------------------ output
print(f"Coulomb constant e^2/(4 pi eps0): {KE:.6f} eV nm")
print(f"lattice constant (rough): {a:.2f} nm, volume: {volume:.6f} nm^3")
print(f"Cu-O distance: {np.sqrt(3) / 4 * a:.4f} nm")
print(f"prefactor 2 pi KE/(3V): {2 * np.pi * KE / (3 * volume):.4f} eV/(e nm)^2")
print("x of the six ions at rest (nm):", np.round(rest[:, 0], 4))
print("y of the six ions at rest (nm):", np.round(rest[:, 1], 4))
print("z of the six ions at rest (nm):", np.round(rest[:, 2], 4))
print(f"|M| at rest, chosen images: {np.linalg.norm(dipole(q, rest)):.4f} e nm")
print(f"E_tin at rest: {ewald_tinfoil(q, rest, cell):.4f} eV per cell")
print("M, all coordinates in [0,1) (e nm):", np.round(dipole(q, textbook), 4))
print(f"E_dip, all coordinates in [0,1): {dipole_energy(q, textbook, cell):.4f} eV")
print("path: u (nm), E_tin, E_vac unwrapped, E_vac wrapped (eV per cell)")
for u in (0.0, 0.005, 0.009, 0.011, 0.015, 0.020):
    free, wrapped = displaced(u), displaced(u, True)
    print(f"  {u:.3f}  {ewald_tinfoil(q, free, cell):.4f}  "
          f"{vacuum_energy(free):.4f}  {vacuum_energy(wrapped):.4f}")
print(f"at the face: M_x unwrapped {M_face[0]:.4f}, wrapped {M_wrapped[0]:.4f} e nm")
print(f"at the face: E_tin {tin_face:.4f} eV")
print(f"at the face: E_dip unwrapped {dipole_energy(q, face, cell):.4f} eV")
print(f"at the face: E_dip wrapped {dipole_energy(q, face_wrapped, cell):.4f} eV")
print(f"energy jump, formula: {jump:.4f} eV = {jump * sc.e * 1e18:.4f} aJ")
print(f"energy jump, direct sums over cells: {jump_direct:.4f} eV")
print(f"direct sum, unwrapped: {direct['unwrapped']:.4f} eV")
print(f"direct sum, wrapped: {direct['wrapped']:.4f} eV")
print(f"direct sum, neutral group moved: {direct['group']:.4f} eV")
print(f"finite spheres, largest: {int(count)} cells")
print(f"largest sphere, unwrapped {sphere_u[-1]:.3f}, wrapped {sphere_w[-1]:.3f} eV per cell")
print(f"sphere limit, unwrapped {limit_u:.3f}, wrapped {limit_w:.3f} eV per cell")
print(f"skew cell: direct {skew_direct:.4f}, formula {skew_formula:.4f} eV")
print(f"dipole force on the ion, unwrapped: {dipole_force_x(face):.4f} eV/nm")
print(f"dipole force on the ion, wrapped: {dipole_force_x(face_wrapped):.4f} eV/nm")
print(f"force jump: {force_jump:.4f} eV/nm")
print(f"wrapped force from direct sums minus Ewald: {force_direct - force_tin:.4f} eV/nm")
print(f"after one full cell of travel: M_x {dipole(q, after_lap)[0]:.4f} e nm, E_dip {E_lap:.4f} eV")
print(f"rough inputs: eps_inf {eps_inf}, gap {band_gap} eV, breakdown {breakdown} MV/cm")
print(f"polarization of the wrapped cell: {polarization:.1f} uC/cm2")
print(f"depolarizing field, frozen ions: {field * 10:.1f} MV/cm")
print(f"electronic screening factor 3/(eps+2): {screening:.4f}")
print(f"depolarizing field, screened: {field_screened * 10:.1f} MV/cm")
print(f"macroscopic jump after screening: {jump * screening:.3f} eV")
print(f"length over which the gap voltage drops: {drop_length:.3f} nm")
print(f"jump with halved charges: {jump_half:.4f} eV")
print(f"thermal energy at 300 K: {thermal:.5f} eV, jump/thermal: {jump / thermal:.0f}")
print("done: every assertion held")
```

Output:

```
Coulomb constant e^2/(4 pi eps0): 1.439965 eV nm
lattice constant (rough): 0.43 nm, volume: 0.079507 nm^3
Cu-O distance: 0.1862 nm
prefactor 2 pi KE/(3V): 37.9319 eV/(e nm)^2
x of the six ions at rest (nm): [0.42   0.205  0.635  0.42   0.3125 0.5275]
y of the six ions at rest (nm): [ 0.1075  0.3225  0.1075 -0.1075  0.      0.215 ]
z of the six ions at rest (nm): [ 0.1075  0.1075 -0.1075  0.3225  0.      0.215 ]
|M| at rest, chosen images: 0.0000 e nm
E_tin at rest: -68.7128 eV per cell
M, all coordinates in [0,1) (e nm): [0.43 0.43 0.43]
E_dip, all coordinates in [0,1): 21.0408 eV
path: u (nm), E_tin, E_vac unwrapped, E_vac wrapped (eV per cell)
  0.000  -68.7128  -68.7128  -68.7128
  0.005  -68.7138  -68.7128  -68.7128
  0.009  -68.7158  -68.7128  -68.7128
  0.011  -68.7173  -68.7127  -62.0579
  0.015  -68.7209  -68.7124  -62.1881
  0.020  -68.7266  -68.7114  -62.3502
at the face: M_x unwrapped 0.0100, wrapped -0.4200 e nm
at the face: E_tin -68.7165 eV
at the face: E_dip unwrapped 0.0038 eV
at the face: E_dip wrapped 6.6912 eV
energy jump, formula: 6.6874 eV = 1.0714 aJ
energy jump, direct sums over cells: 6.6874 eV
direct sum, unwrapped: -68.7127 eV
direct sum, wrapped: -62.0253 eV
direct sum, neutral group moved: -68.7127 eV
finite spheres, largest: 33401 cells
largest sphere, unwrapped -67.710, wrapped -60.781 eV per cell
sphere limit, unwrapped -68.711, wrapped -62.023 eV per cell
skew cell: direct 4.2434, formula 4.2434 eV
dipole force on the ion, unwrapped: -0.7586 eV/nm
dipole force on the ion, wrapped: 31.8628 eV/nm
force jump: 32.6215 eV/nm
wrapped force from direct sums minus Ewald: 31.8628 eV/nm
after one full cell of travel: M_x 0.4300 e nm, E_dip 7.0136 eV
rough inputs: eps_inf 6.5, gap 2.0 eV, breakdown 1.0 MV/cm
polarization of the wrapped cell: 84.6 uC/cm2
depolarizing field, frozen ions: 318.6 MV/cm
electronic screening factor 3/(eps+2): 0.3529
depolarizing field, screened: 112.5 MV/cm
macroscopic jump after screening: 2.360 eV
length over which the gap voltage drops: 0.178 nm
jump with halved charges: 1.6719 eV
thermal energy at 300 K: 0.02585 eV, jump/thermal: 259
done: every assertion held
```
